# Mass polarisation shift of H⁻ in a basis of correlated Gaussians

## Problem

Consider $n+1$ nonrelativistic point particles, numbered $0,\dots,n$, with masses $m_i$, charges $q_i$ and positions $\mathbf R_i$. They interact by Coulomb forces, and there is no external field:

$$H_{\rm lab}=-\sum_{i=0}^{n}\frac{\hbar^2}{2m_i}\nabla_{\mathbf R_i}^2+\sum_{0\le i<j\le n}\frac{q_iq_j}{4\pi\varepsilon_0|\mathbf R_j-\mathbf R_i|}.$$

The internal coordinates are $\mathbf r_i=\mathbf R_i-\mathbf R_0$ for $i=1,\dots,n$. They are collected in a column $\mathbf r$, and their gradients $\nabla_i$ in a column $\nabla$. Matrices act on the particle index, so that $\mathbf r^TA\,\mathbf r=\sum_{ij}A_{ij}\,\mathbf r_i\cdot\mathbf r_j$. An explicitly correlated Gaussian is

$$g_A(\mathbf r)=\exp(-\mathbf r^TA\,\mathbf r),$$

with $A$ real, symmetric and positive definite.

In H⁻, particle 0 is the proton and particles 1 and 2 are the electrons, in a spin singlet. The constants are $m_p/m_e$ = 1836.153, the hartree $E_h$ = 27.21139 eV and the Bohr radius $a_0$ = 52.9177 pm. Define

$$\mu=\frac{m_em_p}{m_e+m_p},\qquad a_\mu=\frac{m_e}{\mu}\,a_0,\qquad E_\mu=\frac{\mu}{m_e}\,E_h,\qquad \lambda=\frac{\mu}{m_p}.$$

The model wave function is built from twelve Gaussians whose matrices, in units of $a_\mu^{-2}$, are

$$A=\begin{pmatrix}a&h\\h&b\end{pmatrix},\qquad a=\alpha\,\xi^{\,u},\qquad b=\beta\,\xi^{\,l},\qquad h=s\,\gamma\sqrt{ab},$$

with $u=0,1,2$, $l=0,1$ and $s=0,1$. The assumed parameters of the model are $\alpha$ = 0.15, $\beta$ = 0.02, $\xi$ = 5 and $\gamma$ = 0.1.

**(a)** Separate the centre of mass and find the internal Hamiltonian.

**(b)** Show that the Hamiltonian and the Gaussians keep their form under an invertible linear change of internal coordinates, and that the family of Gaussians is closed under all permutations of the particles.

**(c)** Write the Hamiltonian of H⁻ in the units $a_\mu$ and $E_\mu$, identify the mass polarisation term and derive the matrix elements.

**(d)** Take the Gaussian with $u=0$, $l=1$, $s=1$. Evaluate its kinetic energy with the proton and then with electron 1 as the reference particle. Find the energy and the mass polarisation shift of the singlet function made from it.

**(e)** Solve the twelve-function eigenvalue problem numerically. Give the mass polarisation shift and the effect of the finite proton mass on the binding energy of the second electron.

## Solution

### (a) The internal Hamiltonian

Let $m_{\rm tot}=\sum_{i=0}^n m_i$ and let $\mathbf X=\sum_{i=0}^n m_i\mathbf R_i/m_{\rm tot}$ be the centre of mass. The chain rule gives

$$\nabla_{\mathbf R_0}=\frac{m_0}{m_{\rm tot}}\nabla_{\mathbf X}-\sum_{i=1}^n\nabla_i,\qquad \nabla_{\mathbf R_i}=\frac{m_i}{m_{\rm tot}}\nabla_{\mathbf X}+\nabla_i\quad(i\ge1).$$

Square each operator and divide by twice its mass. Particle 0 contributes the mixed term $-\nabla_{\mathbf X}\cdot\sum_i\nabla_i/m_{\rm tot}$, and the other particles together contribute the same term with the opposite sign. What remains is

$$\sum_{i=0}^n\frac{\nabla_{\mathbf R_i}^2}{2m_i}=\frac{\nabla_{\mathbf X}^2}{2m_{\rm tot}}+\sum_{i=1}^n\frac{\nabla_i^2}{2m_i}+\frac1{2m_0}\Big(\sum_{i=1}^n\nabla_i\Big)^2 .$$

Each separation is a linear combination of internal coordinates, $\mathbf R_j-\mathbf R_i=w_{ij}^T\mathbf r$. With $e_j$ the $j$-th unit column, $w_{0j}=e_j$ and $w_{ij}=e_j-e_i$ for $i\ge1$. The potential does not contain $\mathbf X$, so the centre of mass moves freely. At zero total momentum,

$$H=-\hbar^2\,\nabla^TM\,\nabla+\sum_{i<j}\frac{q_iq_j}{4\pi\varepsilon_0|w_{ij}^T\mathbf r|},\tag{1}$$

$$M_{ii}=\frac1{2\mu_i},\qquad M_{ij}=\frac1{2m_0}\quad(i\ne j),\qquad \frac1{\mu_i}=\frac1{m_0}+\frac1{m_i}.$$

The diagonal of $M$ holds the reduced masses. Its off-diagonal elements give the **mass polarisation** operator $-(\hbar^2/m_0)\sum_{1\le i<j}\nabla_i\cdot\nabla_j$. No expansion in a mass ratio has been made.

### (b) Form invariance and permutations

Put $\mathbf r=U\mathbf r'$, with $U$ a real invertible $n\times n$ matrix. Then $\nabla'=U^T\nabla$, and substitution in $g_A$ and in (1) gives the same expressions in the primed variables, with

$$A'=U^TAU,\qquad M'=U^{-1}M\,(U^{-1})^T,\qquad w_{ij}'=U^Tw_{ij}.\tag{2}$$

The matrix $A'$ is symmetric. It is positive definite because $x^TA'x=(Ux)^TA(Ux)>0$ for every column $x\ne0$. The volume element brings a factor $|\det U|^3$, which multiplies overlap and Hamiltonian integrals alike and cancels from the energies.

Permutations are linear maps of this kind. Exchanging two particles $i,j\ge1$ swaps $\mathbf r_i$ and $\mathbf r_j$. Exchanging particles 0 and 1 gives

$$\mathbf r_1\to\mathbf R_0-\mathbf R_1=-\mathbf r_1,\qquad \mathbf r_i\to\mathbf R_i-\mathbf R_1=\mathbf r_i-\mathbf r_1\quad(i\ge2).$$

These exchanges generate all permutations of the $n+1$ particles. Every permutation therefore acts as $\mathbf r\to P\mathbf r$ with an invertible matrix $P$, and

$$g_A(P\mathbf r)=g_{P^TAP}(\mathbf r).$$

The image of a Gaussian is again a Gaussian, so the family is closed.

For three particles the generators are

$$P_{12}=\begin{pmatrix}0&1\\1&0\end{pmatrix},\qquad P_{01}=\begin{pmatrix}-1&0\\-1&1\end{pmatrix},$$

and each is its own inverse. By (2), $P_{01}$ turns $M$ into

$$P_{01}MP_{01}^T=\frac12\begin{pmatrix}1/m_1+1/m_0&1/m_1\\1/m_1&1/m_1+1/m_2\end{pmatrix},$$

which is $M$ with $m_0$ and $m_1$ interchanged. In H⁻ these masses differ, so $P_{01}$ preserves the form of $H$ without being a symmetry of it. The electron exchange $P_{12}$ leaves both $M$ and the potential unchanged. A singlet needs a spatial function that is symmetric under this exchange, so the basis functions are

$$\phi_A=g_A+g_{P_{12}AP_{12}}.\tag{3}$$

### (c) The Hamiltonian of H⁻ and its matrix elements

Measure lengths in $a_\mu$ and energies in $E_\mu$. Since

$$\frac{\hbar^2}{\mu a_\mu^2}=\frac{e^2}{4\pi\varepsilon_0a_\mu}=E_\mu,\qquad \frac{\hbar^2}{m_pa_\mu^2}=\lambda E_\mu,$$

with $e$ the elementary charge, equation (1) becomes

$$\frac{H}{E_\mu}=H_0+\lambda K,\qquad K=-\nabla_1\cdot\nabla_2,$$

$$H_0=-\frac12\left(\nabla_1^2+\nabla_2^2\right)-\frac1{r_1}-\frac1{r_2}+\frac1{r_{12}}.$$

The mass polarisation term is $\lambda K$, and the scaled mass matrix is

$$\tilde M=\mu M=\frac12\begin{pmatrix}1&\lambda\\\lambda&1\end{pmatrix}.$$

The data give $\lambda=m_e/(m_e+m_p)$ = 5.4432 × 10⁻⁴, $a_\mu$ = 52.9465 pm and $E_\mu=(1-\lambda)E_h$ = 27.19657 eV.

**Overlap.** The product $g_Ag_B$ is the Gaussian $g_C$ with $C=A+B$. An orthogonal $U$ that diagonalises $C$ splits its integral into six one-dimensional Gaussian integrals. This gives the overlap and the second moments of the normalised weight $g_C/S$:

$$S=\int g_Ag_B\,d^6r=\left(\frac{\pi^2}{\det C}\right)^{3/2},\qquad \langle\mathbf r_i\cdot\mathbf r_j\rangle=\frac32\,(C^{-1})_{ij}.\tag{4}$$

**Kinetic energy.** Integrate by parts and use $\nabla g_A=-2A\mathbf r\,g_A$:

$$\langle g_A|-\nabla^T\tilde M\nabla|g_B\rangle=4S\,\langle\mathbf r^TA\tilde MB\,\mathbf r\rangle=6S\operatorname{tr}(\tilde MG),\qquad G=BC^{-1}A.\tag{5}$$

Here $G^{-1}=A^{-1}+B^{-1}$. For $2\times2$ matrices this sum has the adjugate $A/\det A+B/\det B$ and the determinant $\det C/(\det A\det B)$, so

$$G=\frac{A\det B+B\det A}{\det C}.$$

**Coulomb energy.** A separation $\boldsymbol\rho=w^T\mathbf r$ is a linear combination of Gaussian variables. By (4) its density is $(\eta/\pi)^{3/2}e^{-\eta\rho^2}$ with $1/\eta=w^TC^{-1}w$, and

$$\Big\langle\frac1\rho\Big\rangle=4\pi\Big(\frac\eta\pi\Big)^{3/2}\int_0^\infty\rho\,e^{-\eta\rho^2}d\rho=2\sqrt{\frac\eta\pi}.$$

For $r_1$, $r_2$ and $r_{12}$, the quantity $(\det C)/\eta$ equals $C_{22}$, $C_{11}$ and $C_{11}+C_{22}+2C_{12}$ respectively.

Collecting the terms,

$$\langle g_A|H_0+\lambda K|g_B\rangle=S\,(t+v+\lambda k),\tag{6}$$

$$t=3\,(G_{11}+G_{22}),\qquad k=6\,G_{12},$$

$$v=2\sqrt{\frac{\det C}{\pi}}\left[\frac1{\sqrt{C_{11}+C_{22}+2C_{12}}}-\frac1{\sqrt{C_{11}}}-\frac1{\sqrt{C_{22}}}\right].$$

Both $H_0$ and $K$ commute with the electron exchange. A matrix element between $\phi_A$ and $\phi_B$ is therefore twice the sum of a direct term, with the pair $(A,B)$, and an exchange term, with the pair $(A,P_{12}BP_{12})$. The common factor 2 cancels from the eigenvalue problem.

If $A$ and $B$ are diagonal, so is $G$, and $k=0$ in both terms. The six functions with $s=0$, taken by themselves, thus give no mass polarisation shift.

### (d) One Gaussian

The chosen function has $a$ = 0.150 $a_\mu^{-2}$, $b$ = 0.100 $a_\mu^{-2}$ and $h$ = 0.012247 $a_\mu^{-2}$. For $B=A$ we have $G=A/2$, and (5) gives the mean kinetic energy

$$\frac{\langle T\rangle}{E_\mu}=3\operatorname{tr}(\tilde MA)=\frac32(a+b)+3\lambda h.$$

A positive $h$ supplies the factor $\exp(-2h\,\mathbf r_1\cdot\mathbf r_2)$, which favours electrons on opposite sides of the proton. It also makes the mass polarisation term $3\lambda h$ positive.

With $U=P_{01}$ the new coordinates are $\mathbf r_1'=\mathbf R_0-\mathbf R_1$ and $\mathbf r_2'=\mathbf R_2-\mathbf R_1$, so electron 1 is the reference particle. Equation (2) gives

$$A'=\begin{pmatrix}a+b+2h&-(b+h)\\-(b+h)&b\end{pmatrix},\qquad \tilde M'=\frac12\begin{pmatrix}1&1-\lambda\\1-\lambda&2(1-\lambda)\end{pmatrix}.$$

In $3\operatorname{tr}(\tilde M'A')$ the diagonal elements contribute $\tfrac32(a+b+2h)+3(1-\lambda)b$, and the off-diagonal elements contribute $-3(1-\lambda)(b+h)$. Their sum is again $\tfrac32(a+b)+3\lambda h$. Multiplying by $E_\mu$:

| Reference particle | Diagonal part (eV) | Off-diagonal part (eV) | $\langle T\rangle$ (eV) |
|---|---|---|---|
| Proton | 10.19872 | 0.00054 | 10.19926 |
| Electron 1 | 19.35251 | -9.15325 | 10.19926 |

The total is invariant, while its division into two parts depends on the reference particle. The mass polarisation shift below is defined with the proton as reference.

For the singlet function (3), equations (4) and (6) give:

| Quantity | Unit | Direct term | Exchange term |
|---|---|---|---|
| $\det C$ | $a_\mu^{-4}$ | 0.05940 | 0.06190 |
| $S$ | $a_\mu^{6}$ | 2141.8 | 2013.3 |
| $t$ | $E_\mu$ | 0.37500 | 0.35985 |
| $v$ | $E_\mu$ | -0.74587 | -0.74406 |
| $k$ | $E_\mu$ | 0.03674 | 0.03526 |

With subscripts d and x for the two columns, the energy is

$$\frac{E}{E_\mu}=\frac{S_d(t_d+v_d)+S_x(t_x+v_x)}{S_d+S_x}+\lambda\,\frac{S_dk_d+S_xk_x}{S_d+S_x}.$$

The first fraction is -0.37733 and the second is 0.03602. The shift for this function is $\lambda E_\mu$ times the second fraction, or 0.533 meV.

The threshold for detachment, a ground-state hydrogen atom and an electron at rest, lies at $-E_\mu/2$. The energy of this function, -0.37731 $E_\mu$, is above the threshold, so it does not establish that the ion is bound.

### (e) Twelve Gaussians

All twelve matrices are positive definite, since $a>0$ and $\det A=ab(1-s^2\gamma^2)>0$. Expand $\psi=\sum_A c_A\phi_A$ and build the $12\times12$ matrices $\mathsf S$, $\mathsf H_0$ and $\mathsf K$ from (4) and (6), adding direct and exchange terms as in (d). Making the energy stationary with respect to the coefficients gives

$$(\mathsf H_0+\lambda\mathsf K)\,c=\mathcal E(\lambda)\,\mathsf S\,c .$$

The lowest eigenvalues without and with the mass polarisation term are

- $\mathcal E(0)$ = -0.51943451,
- $\mathcal E(\lambda)$ = -0.51941546.

For an infinitely heavy proton, $\lambda\to0$ and $E_\mu\to E_h$, so the energy is $E_\infty=E_h\,\mathcal E(0)$ = -14.13453 eV. For the finite mass it is $E=E_\mu\,\mathcal E(\lambda)$ = -14.12632 eV. Using $E_\mu=(1-\lambda)E_h$, the difference splits into two terms:

$$E-E_\infty=\underbrace{-\lambda E_h\,\mathcal E(0)}_{\Delta_{\rm red}}+\underbrace{E_\mu\,[\mathcal E(\lambda)-\mathcal E(0)]}_{\Delta_{\rm mp}}.\tag{7}$$

The reduced-mass shift is $\Delta_{\rm red}$ = 7.69 meV. For the mass polarisation shift, write $\kappa=[\mathcal E(\lambda)-\mathcal E(0)]/\lambda$ = 0.03501. Then

$\Delta_{\rm mp}=\lambda\,\kappa\,E_\mu$ = 5.443 × 10⁻⁴ × 0.03501 × 27.20 eV = 0.518 meV.

**Sign.** The eigenvector for $\lambda=0$, used as a trial vector at finite $\lambda$, gives $\mathcal E(\lambda)\le\mathcal E(0)+\lambda\langle K\rangle_0$. Hence $\langle K\rangle_0\ge\kappa>0$. Since $K$ is $\mathbf p_1\cdot\mathbf p_2$ in units of $\hbar^2/a_\mu^2$, the electron momenta in this state have a positive mean scalar product. The proton carries the momentum $-(\mathbf p_1+\mathbf p_2)$, so this correlation increases its recoil energy.

**Binding energy.** The eigenvalue $\mathcal E(\lambda)$ lies below $-1/2$. By the Rayleigh–Ritz theorem $E$ is an upper bound to the ground-state energy of (1), so the ion is bound. The model's binding energies for infinite and finite proton mass are

- $E_b^\infty=-E_h\,[\mathcal E(0)+\tfrac12]$ = 528.84 meV,
- $E_b=-E_\mu\,[\mathcal E(\lambda)+\tfrac12]$ = 528.03 meV.

Subtracting and using (7),

$$E_b-E_b^\infty=-\lambda E_b^\infty-\Delta_{\rm mp}.$$

The reduced mass scales the energies of atom and ion by the same factor, so it lowers the binding energy by $\lambda E_b^\infty$ = 0.288 meV. The atom has a single internal coordinate and hence no mass polarisation term, so $\Delta_{\rm mp}$ is subtracted from the binding energy in full.

**Result.** In the twelve-function model, mass polarisation raises the energy of H⁻ by **0.518 meV**, which corresponds to a wavenumber of 4.18 cm⁻¹. Together with the reduced-mass effect, it lowers the binding energy of the second electron by **0.806 meV**.